Finite-field polarizabilities: optimal step and Romberg extrapolation

**Result**

Let E(F) be the ground-state energy of a molecule in a uniform static field F along a fixed axis. The polarizability α and the hyperpolarizabilities β and γ are its second, third and fourth field derivatives, with a minus sign. Suppose that each computed energy has an error no larger than ε in magnitude. Take central differences on the fields h, ah, a²h, … with a > 1, and apply m steps of Romberg extrapolation. To leading order in h, the error of the n-th derivative is then bounded by

B(h) = C h^p + Aε/hⁿ,  p = 2m + 2.

The first term is truncation and the second is amplified noise. If C > 0, the bound is smallest at

h* = [nAε/(pC)]^{1/(n+p)},  B(h*) = (1 + p/n) C h*^p.

At fixed m the attainable error therefore scales as ε^{p/(n+p)}. For γ without extrapolation this is ε^{1/3}; with two extrapolations it is ε^{3/5}. Extrapolation helps because it permits larger fields, at which the noise is amplified less. This holds only while those fields stay well inside the convergence range of the energy series; with noisy energies a further column can make the bound worse.

**Conventions and difference formulas**

Atomic units are used. In a finite basis the Hamiltonian is a matrix linear in F, and its nondegenerate lowest eigenvalue has a convergent power series around F = 0:

E(F) = e_0 + e_1F + e_2F² + e_3F³ + …
E(F) = E(0) − μF − αF²/2 − βF³/6 − γF⁴/24 − …

Comparing the two lines gives α = −2e_2, β = −6e_3 and γ = −24e_4. In general the n-th derivative property is p_n = −n! e_n.

The even and odd parts of the energy separate the even and odd properties:

S(h) = E(h) + E(−h) − 2E(0) = 2(e_2h² + e_4h⁴ + e_6h⁶ + …)
O(h) = E(h) − E(−h) = 2(e_1h + e_3h³ + e_5h⁵ + …)

For α, division of S by −h² is enough:

α(h) = −S(h)/h² = α − 2e_4h² − 2e_6h⁴ − …

Since e_4 = −γ/24, the first error term is +γh²/12.

For β the dipole term e_1h must be removed. The combination O(ah) − aO(h) does this, and its cubic term is 2e_3(a³ − a)h³. Hence

β(h) = −3[O(ah) − aO(h)] / [a(a² − 1)h³].

For γ the quadratic term must be removed. In S(ah) − a²S(h) the first surviving term is 2e_4(a⁴ − a²)h⁴, so

γ(h) = −12[S(ah) − a²S(h)] / [a²(a² − 1)h⁴].

**Truncation error**

All three estimates have the form

D(h) = p_n + c_1h² + c_2h⁴ + …

For α, c_k = −2e_{2k+2}. For β, the term e_{2k+3} enters with the factor a^{2k+3} − a, divided by a³ − a. For γ, the term e_{2k+4} enters with a^{2k+4} − a², divided by a⁴ − a². Both quotients are equal, so

c_k = −n! e_{n+2k} g_k,
g_k = 1 for α,  g_k = (a^{2k+2} − 1)/(a² − 1) for β and γ.

The odd powers of h are absent because each formula uses +h and −h symmetrically.

**Noise amplification**

In the worst case every energy error has the sign that increases the total. The noise is then ε times the sum of the absolute coefficients of the energies. Call this sum A_0/hⁿ.

For α the coefficients are 1, 1 and −2, apart from the common factor −1/h², so A_0 = 4.

For β the energies at ±ah have coefficients of magnitude 1 and those at ±h of magnitude a. With the prefactor,

A_0 = 3(2 + 2a)/[a(a² − 1)] = 6/[a(a − 1)].

For γ the four finite-field energies contribute 2 + 2a². The zero-field energy has the coefficient −2 + 2a². The sum is 4a², which gives

A_0 = 12·4a²/[a²(a² − 1)] = 48/(a² − 1).

At a = 2 the three values are 4, 3 and 16. A ratio close to 1 is unfavourable for β and γ, because nearly equal fields hardly distinguish the powers that must be separated.

Independent errors add in quadrature instead. An error distributed uniformly between −ε and ε has the variance ε²/3. For β at a = 2 the coefficients are ±1/2, ±1/2, ±1 and ±1, so the root-mean-square noise is

(ε/√3)·√(1/4 + 1/4 + 1 + 1)/h³ = 0.913 ε/h³.

For energies rounded to ten decimals, ε = 5.0×10⁻¹¹ hartree, and this gives 4.56×10⁻¹¹/h³. Rounding LiH energies at many random fields gives 4.60×10⁻¹¹/h³.

An error that varies smoothly with F behaves differently. The root-mean-square law does not apply to it. The worst-case bound still holds if ε is taken as large as that error, but the growth as 1/hⁿ then does not describe what happens. If the computed energy is E(F) + η(F) with η smooth, the differences converge to the derivatives of that sum. The derivatives of η then remain as a bias that neither a smaller h nor extrapolation removes; a finite h can only mask it by accidental cancellation with the truncation error. Basis-set incompleteness is of this kind.

**The optimal step**

Let C be the magnitude of the leading truncation coefficient. Setting the derivative of the bound to zero gives

pC h^{p−1} − nAε h^{−n−1} = 0,  so  h^{n+p} = nAε/(pC).

This is the only stationary point for h > 0. It is a minimum because B grows without limit both for h → 0 and for h → ∞. Multiplying the condition by h/n gives

Aε/hⁿ = (p/n) C h^p,

which leads to B(h*) = (1 + p/n)C h*^p. At the optimum the noise is p/n times the truncation error; the two are equal only if p = n.

If C vanishes, the next nonzero term takes its place, and p becomes the power of h in that term. In a molecule whose energy is even in F, all odd coefficients vanish. Then β = 0, its difference formula has no truncation error, and there is no finite optimal step.

**Romberg extrapolation**

Let h_k = a^k h_0 be the rungs of the ladder, and let P_{k,0} = D(h_k). The m-th column is

P_{k,m} = [a^{2m}P_{k,m−1} − P_{k+1,m−1}]/(a^{2m} − 1).

The reason is that a term q h^{2m} in P_{k,m−1} becomes q a^{2m}h^{2m} on the next rung. The numerator cancels it, and the denominator keeps the coefficient of p_n equal to one.

To see what happens to all the other terms, write P_{k,m} = Σ_j w_j D(a^j h_k) and define W_m(x) = Σ_j w_j x^j. Moving up one rung raises j by one, which multiplies the polynomial by x. The recursion therefore becomes

W_m(x) = [(a^{2m} − x)/(a^{2m} − 1)] W_{m−1}(x),  W_0 = 1,

W_m(x) = Π_{i=1}^{m} (a^{2i} − x)/(a^{2i} − 1).

The term c_k h^{2k} of D is multiplied by W_m(a^{2k}). This is zero for k = 1, …, m. For k = m + 1 each numerator is

a^{2i} − a^{2m+2} = −a^{2i}[a^{2(m+1−i)} − 1].

As i runs from 1 to m, the square brackets run through the same set of numbers as the denominators a^{2i} − 1, in reverse order, and cancel them. The factors −a^{2i} remain, and the leading error is

(−1)^m a^{m(m+1)} c_{m+1} h^{2m+2}.

Thus C = a^{m(m+1)}|c_{m+1}|. The factor a^{m(m+1)} records that larger fields take part.

The weights also determine the noise. Each factor of W_m has a positive constant term and a negative coefficient of x, so w_j has the sign (−1)^j and Σ_j |w_j| y^j = W_m(−y) for y > 0. The noise of D on rung j is smaller than on the lowest rung by a^{−nj}. The triangle inequality then gives

A_m ≤ A_0 Π_{i=1}^{m} (a^{2i} + a^{−n})/(a^{2i} − 1).

For β this is an equality. A shared energy E(a^{j+1}h) enters two neighbouring differences with opposite signs; the alternating weights make the two contributions add. With a = 2 and m = 1,

A_1 = 3(4 + 1/8)/3 = 4.125.

For α and γ the zero-field energy has the same sign in every difference, so the alternating weights make its contributions partly cancel, and A_m lies below the product. For γ at m = 1 the product is 21.67 and the computed value is 21.42.

Extrapolation at a = 2 thus raises the noise at a given h only moderately. A closer ladder has larger weights: the sum Σ|w_j| for m = 3 is 1.95 at a = 2 and 6.43 at a = √2. It also has a smaller truncation coefficient and, at a given h, a smaller top field, so its optimal error need not be larger. Inserting h* shows that B(h*) is proportional to C^{n/(n+p)} A^{p/(n+p)}. For γ at m = 1, where n = p = 4, going from a = 2 to a = √2 raises A_1 from 21.42 to 102 and lowers the factor a²g_2 in C from 84 to 14. The optimal bound changes by the factor √[(14×102)/(84×21.42)] = 0.89.

**The limit on the top field**

The largest field used is a^m h for α and a^{m+1}h for β and γ. For the leading-order law to hold, it must lie well inside the convergence radius R of the energy series. Near R the neglected terms can be comparable with the leading one, and beyond R the expansion on which the extrapolation rests does not converge. Adding columns therefore cannot reduce the error indefinitely.

A further limit is physical. In a complete basis an electron can tunnel out of a molecule in a static field, and the bound state becomes a resonance. The analysis here concerns the finite-basis eigenvalue.

**Example: LiH**

The bond length is 3.0 bohr, with Li at the origin and H on the positive z axis; the field is along z. The basis is 6-31G** with spherical d functions. The Li core orbital is frozen in its field-free Hartree–Fock form, and the two valence electrons are treated by full configuration interaction in the other 18 orbitals. High-order perturbation theory for the same matrix gives the reference values

α = 23.189,  β = 1218.3,  γ = 1.5512×10⁵ a.u.,

and, from the size of the high-order coefficients, the rough estimate R ≈ 0.03 a.u. These are references for the numerical differentiation only. The model omits core correlation, core polarization and vibration, and its basis has no diffuse functions.

For α at h = 0.0005, the rounded energies give

S = −8.0070547569 − 8.0092470112 + 2(8.0081479850) = −5.7981×10⁻⁶,
α(h) = 5.7981×10⁻⁶/(2.5×10⁻⁷) = 23.1924.

The predicted truncation error is γh²/12 = 0.0032, close to the observed difference of 0.0031. The next rung gives 23.2022, and one extrapolation yields

(4×23.1924 − 23.2022)/3 = 23.1891.

The fourth derivative is more demanding. At h = 0.002,

S(0.002) = −9.29649×10⁻⁵,  S(0.004) = −3.743890×10⁻⁴,
S(0.004) − 4S(0.002) = −2.5294×10⁻⁶.

For a = 2 the prefactor of γ is −1/h⁴, so γ(h) = 2.5294×10⁻⁶/(1.6×10⁻¹¹) = 1.5809×10⁵. The unextrapolated column is

h = 0.0005: 156800
h = 0.0010: 156100
h = 0.0020: 158088
h = 0.0040: 167357
h = 0.0080: 211283

The growth at large h is truncation. At the smallest field the noise bound is 16×5×10⁻¹¹/(0.0005)⁴ = 12800; the actual error, about 1700, is well below it.

The optimal step can be estimated from such a column without a reference value, provided that the two entries used differ by much more than their noise bounds. To leading order D(2h) − D(h) = 3c_1h², so the entries at 0.002 and 0.004 give

c_1 ≈ (167357 − 158088)/(3×4×10⁻⁶) = 7.7×10⁸,
h* ≈ [4×16×5×10⁻¹¹/(2×7.7×10⁸)]^{1/6} = 1.13×10⁻³.

The reference series gives 1.14×10⁻³ and an error bound of 1420, or 0.9% of γ. One extrapolation lowers the optimal bound to 195 at h* = 1.82×10⁻³.

For two extrapolations the leading-order law predicts h* = 2.27×10⁻³ and a bound of 72. The top field is then 0.018 a.u., about two thirds of R, and the law is no longer accurate. Its truncation part is 72/(1 + 6/4) = 29 and its noise part is 43. With the truncation error taken from unrounded energies, the total is 44, so the actual truncation error is only about 1. Higher terms nearly cancel the leading one here, which cannot be relied on elsewhere.

The rung h = 0.002 lies near this optimum. Its first extrapolation is (4×158088 − 167357)/3 = 154998, and the corresponding value at h = 0.004 is 152715. The second is

(16×154998 − 152715)/15 = 155150,

which differs from the reference by 27, or 0.02%.

**Choosing an entry without a reference**

A practical procedure is as follows.

1. Find ε from the printed digits or from the convergence of the energies. A convergence threshold limits only the last change of the energy, and the true error can be several times larger, so converge well below the ε that is assumed. Compute E(0) and E(±h_k) on the ladder.
2. Form the difference column and the Romberg columns.
3. For every entry with m ≥ 1 compute

 u_{k,m} = |P_{k,m} − P_{k+1,m−1}| + A_mε/h_kⁿ.

4. Accept the entry with the smallest u_{k,m} and quote u_{k,m} as its estimated error.

The first term compares an entry with the less extrapolated value on the next larger field. If extrapolation is improving the result, this difference mainly measures the error of the poorer value and is cautious. It is not a bound, since two entries can agree by accident. The ladder must also begin at fields far below R. For LiH a ladder from 0.004 to 0.064 a.u. selects γ = 1.514×10⁵ with an estimated error of 3200 and an actual error of 3700.

For LiH on the ladder from 0.0005 to 0.016 a.u. the rule gives

α = 23.1892, estimated error 0.0004, actual error 0.0001
β = 1218.2, estimated error 0.4, actual error 0.02
γ = 1.555×10⁵, estimated error 1500, actual error 350

The errors are in a.u. The actual ones are absolute differences between the unrounded selected values (23.18923, 1218.245, 155472) and the unrounded reference values. The rule need not find the best entry. For α it passes over 23.18935, which is closer to the reference; for γ the loss is larger. The value 155150 has u = 2435 + 71 ≈ 2500, because its coarser neighbour is poor, and is passed over for 155472 at h = 0.001. The price of caution is an error of 0.2% instead of 0.02%.

In SI units the selected values are α = 3.823×10⁻⁴⁰ C² m²/J, β = 3.906×10⁻⁵⁰ C³ m³/J² and γ = 9.7×10⁻⁶⁰ C⁴ m⁴/J³.

The numerical check also tests the truncation law and the optimal step on a two-state model with a closed-form energy, in high-precision arithmetic. There the noise can be made small enough for the leading-order formulas to hold within one per cent.

Computed results

```
LiH bond length: 3.0 bohr; basis 6-31G**
active orbitals: 18; singlet functions: 171
energy error bound eps: 5.0e-11 hartree; ladder ratio: 2
estimated convergence radius R: 0.029 a.u. of field
reference dipole mu: -2.19231 a.u.
reference alpha: 23.1893 a.u.
reference beta: 1218.27 a.u.
reference gamma: 155123 a.u.
E(0): -8.0081479850 hartree
field (a.u.), E(+F), E(-F) (hartree)
0.0005  -8.0070547569  -8.0092470112
0.0010  -8.0059674842  -8.0103516880
0.0020  -8.0038114880  -8.0125774469
0.0040  -7.9995791640  -8.0170911950
0.0080  -7.9914907134  -8.0263456560
0.0160  -7.9776807600  -8.0456422225
beta rms noise times h^3, measured: 4.598e-11, law: 4.564e-11 a.u.
optimum: m, A, h* (a.u.), top field/R, bound, bound from energies (a.u.)
alpha 0   4.00 3.527e-04 0.01 3.22e-03 3.22e-03
alpha 1   5.33 1.183e-03 0.08 2.86e-04 2.86e-04
alpha 2   5.69 1.897e-03 0.26 1.05e-04 1.06e-04
beta  0   3.00 5.172e-04 0.04 2.71e+00 2.71e+00
beta  1   4.12 1.087e-03 0.15 2.81e-01 2.83e-01
beta  2   4.43 1.481e-03 0.41 1.02e-01 1.01e-01
gamma 0  16.00 1.140e-03 0.08 1.42e+03 1.42e+03
gamma 1  21.42 1.820e-03 0.25 1.95e+02 1.98e+02
gamma 2  22.87 2.268e-03 0.63 7.20e+01 4.44e+01
alpha table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 23.19240 23.18913 23.18913 23.18913
0.0010 23.20220 23.18919 23.18924 23.18923
0.0020 23.24122 23.18853 23.18935 23.18931
0.0040 23.39931 23.17617 23.19179
0.0080 24.06874 22.94190
0.0160 27.44927
beta table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 1219.200 1217.483 1217.438 1217.425
0.0010 1224.350 1218.158 1218.248 1218.245
0.0020 1242.925 1216.818 1218.439
0.0040 1321.245 1192.512
0.0080 1707.444
gamma table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 156800 157033 157140 157166
0.0010 156100 155438 155467 155472
0.0020 158088 154998 155150
0.0040 167357 152715
0.0080 211283
selected alpha: 23.18923 a.u., m=4, h=0.0010, estimate 3.7e-04, error -1.1e-04
selected beta: 1218.245 a.u., m=3, h=0.0010, estimate 4.2e-01, error -2.4e-02
selected gamma: 155471.9 a.u., m=3, h=0.0010, estimate 1.5e+03, error 3.5e+02
SI alpha 3.8234e-40 C^2 m^2/J, beta 3.9061e-50 C^3 m^3/J^2
SI gamma 9.694e-60 C^4 m^4/J^3
sum |w|, m=3: 1.949 (ratio 2), 6.429 (ratio sqrt 2)
```
